# Multiphonon decay of an f-shell ion in the Huang-Rhys model: a numerical check

```python
# Multiphonon decay in the weak-coupling Huang-Rhys model (Hartree atomic units).
# Symbols: gap = p*w; S Huang-Rhys factor; n thermal occupation; r = exp(-w/kT);
# V coupling via a promoting mode (a+a^dag); W0 = 2 pi V^2/w; x = S(n+1); y = p-1/2.
# Under test:  W(p) = W0[(n+1)L_{p-1} + n L_{p+1}],
#   L_q = exp(-S(2n+1)) sum_k x^(q+k)(Sn)^k/(k!(q+k)!),
#   W ~ W0 exp(-S(2n+1)) (n+1)^p S^(p-1)/(p-1)!,  slope -dlnW/dp ~ ln(y/x),
#   A = 4 wr^3 eta (eta^2+2)^2 S_ED/(27 c^3 (2J+1))   (Judd-Ofelt line strength S_ED),
#   W=A at p* ~ 1/2 + Lam/LambertW(Lam/(e x)),
#   Lam = ln[(W0/A)(n+1)exp(-S(2n+1))/sqrt(2 pi x)].
# Independent road: diagonalize the displaced oscillator, do explicit thermal sums.
import numpy as np
from math import factorial
from scipy.constants import physical_constants as pc, alpha
from scipy.special import gamma, iv, lambertw
from scipy.optimize import brentq
from scipy.stats import norm

c = 1/alpha
t_au = pc['atomic unit of time'][0]
kB = pc['kelvin-hartree relationship'][0]
cm_per_Eh = pc['hartree-inverse meter relationship'][0]/100
M = 60  # thermal initial states kept

def position(N):
    off = np.sqrt(np.arange(1, N))
    return np.diag(off, 1) + np.diag(off, -1)

def from_definition(S, r, N):
    """Line weights of accepting and promoting modes from matrices (w = 1)."""
    X = position(N)
    E, U = np.linalg.eigh(np.diag(np.arange(N, dtype=float)) + np.sqrt(S)*X)
    assert np.allclose(E[:75], np.arange(75) - S, atol=1e-9)
    P = float(r)**np.arange(M); P = P/P.sum()
    acc = {q: sum(P[m]*U[m, m+q]**2 for m in range(M) if m+q >= 0) for q in range(-6, 15)}
    pro = {d: sum(P[m]*X[m, m+d]**2 for m in range(M) if m+d >= 0) for d in range(-3, 4)}
    rate = {p: sum(pro[d]*acc[p-d] for d in pro) for p in range(1, 10)}
    G = lambda t: np.sum(P[:, None]*U[:M]**2
                         * np.exp(-1j*t*((E+S)[None, :] - np.arange(M)[:, None])))
    return acc, rate, G

def L(q, S, n):
    k = np.arange(61.0)
    return np.exp(-S*(2*n+1))*np.sum((S*(n+1))**(q+k)*float(S*n)**k/(gamma(k+1)*gamma(q+k+1)))
rel_rate = lambda p, S, n: (n+1)*L(p-1, S, n) + n*L(p+1, S, n)
leading = lambda p, S, n: np.exp(-S*(2*n+1))*(n+1)**p*S**(p-1)/gamma(p)
first_corr = lambda p, S, n: S*S*n*(n+1)*(p+2)/(p*(p+1))
Lam = lambda R, S, n: np.log(R*(n+1)*np.exp(-S*(2*n+1))/np.sqrt(2*np.pi*S*(n+1)))
p_closed = lambda R, S, n: 0.5 + Lam(R, S, n)/lambertw(Lam(R, S, n)/(np.e*S*(n+1))).real
p_root = lambda R, S, n: brentq(lambda p: np.log(R*rel_rate(p, S, n)), 1.5, 12, xtol=1e-13)

w, S, V, wr, eta, J = 0.0025, 0.05, 2e-5, 0.08, 1.6, 4.5
Omega, U2 = np.array([2e-3, 1e-3, 1e-3]), np.array([0.2, 0.3, 0.3])
temps = (0, 300, 600)
r_T = {T: (np.exp(-w/(kB*T)) if T else 0.0) for T in temps}
n_T = {T: r_T[T]/(1-r_T[T]) for T in temps}
data = {T: from_definition(S, r_T[T], 120) for T in temps}
strong = from_definition(2.0, 0.5, 250)

# generating function, line weights, Bessel form, detailed balance, full rate
for s, r, (acc, rate, G) in [(S, r_T[T], data[T]) for T in temps] + [(2.0, 0.5, strong)]:
    n = r/(1-r)
    for t in (0.4, 1.7, 3.0):
        assert abs(G(t) - np.exp(-s*(2*n+1) + s*(n+1)*np.exp(-1j*t) + s*n*np.exp(1j*t))) < 1e-9
    for q in range(8):
        assert abs(acc[q]/L(q, s, n) - 1) < 1e-5
        if n > 0:
            bessel = np.exp(-s*(2*n+1))*((n+1)/n)**(q/2)*iv(q, 2*s*np.sqrt(n*(n+1)))
            assert abs(acc[q]/bessel - 1) < 1e-5
            if q <= 4:
                assert abs(acc[-q]/(r**q*L(q, s, n)) - 1) < 1e-6
    for p in range(1, 9):
        assert abs(rate[p]/rel_rate(p, s, n) - 1) < 1e-5
# Huang-Rhys factors of equal-frequency modes add
a1 = from_definition(0.02, r_T[600], 120)[0]; a2 = from_definition(0.03, r_T[600], 120)[0]
assert abs(sum(a1[k]*a2[4-k] for k in range(-6, 11))/L(4, S, n_T[600]) - 1) < 1e-6

# window average for a Gaussian phonon band (T = 0), from the time integral
def window(q, sigma):
    dt = 0.02; t = np.arange(-10/sigma, 10/sigma, dt)
    g = np.exp(-S)*(np.exp(S*np.exp(-1j*t - sigma**2*t**2/2)) - 1)
    return (np.sum(g*np.exp(1j*q*t)*np.sinc(t/(2*np.pi)))*dt/(2*np.pi)).real
acc0, rate0 = data[0][0], data[0][1]
narrow, broad = window(4, 0.04)/acc0[4], window(4, 0.15)/acc0[4]
leak = sum(L(k, S, 0)*(norm.cdf(4.5, k, .15*k**.5) - norm.cdf(3.5, k, .15*k**.5))
           for k in range(1, 12))/L(4, S, 0)
assert abs(narrow-1) < 1e-6 and abs(broad/leak-1) < 1e-6 and broad > 1.5

# temperature factor, its first correction, and its failure at strong coupling
for T in (300, 600):
    for p in (3, 4, 5):
        dev = data[T][1][p]/leading(p, S, n_T[T]) - 1
        assert abs(dev/first_corr(p, S, n_T[T]) - 1) < 1e-3
        assert abs(data[T][1][p+1]/data[T][1][p]/(S*(n_T[T]+1)/p) - 1) < 1e-3
strong_ratio = strong[1][5]/from_definition(2.0, 0.0, 250)[1][5]/2.0**5
assert strong_ratio < 0.2

# midpoint Stirling form, slope and departure from the tangent exponential
for q in range(2, 11):
    y = q + 0.5
    rest = np.log(float(factorial(q))) - (0.5*np.log(2*np.pi) + y*np.log(y) - y) + 1/(24*y)
    assert 0 < rest < 7/(2880*y**3)
p0 = 5; y0 = p0 - 0.5; slope0 = np.log(y0/S)
assert abs(0.5*np.log(rate0[4]/rate0[6]) - slope0) < 0.01
off_tangent = {p: np.log(rate0[p]/rate0[p0]) + slope0*(p-p0) for p in (3, 8)}
for p in (3, 8):
    assert abs(off_tangent[p] - (-(p-.5)*np.log((p-.5)/y0) + p - p0)) < 0.015

# two modes with frequencies 2:1 and equal S: energy share of the high mode
def share(m):
    wt = np.array([acc0[a]*acc0[m-2*a] for a in range(m//2+1)])
    return np.sum(wt*2*np.arange(m//2+1))/(m*wt.sum())
zs = brentq(lambda z: 2*S*z*z + S*z - 10.5, 1, 50)
saddle_share = 2*S*zs*zs/10.5
assert 0.85 < share(11) < saddle_share < share(10)

# radiative rate from an explicit photon mode sum and cavity surface charge
S_ED = Omega @ U2
A = 4*wr**3*eta*(eta**2+2)**2*S_ED/(27*c**3*(2*J+1))
u, wu = np.polynomial.legendre.leggauss(8)
phis = 2*np.pi*np.arange(8)/8
dip = np.array([1., 2., 2.])/3*np.sqrt(S_ED/(2*J+1))
ang = 0.0
for ct, wt in zip(u, wu):
    st = np.sqrt(1-ct*ct)
    for ph in phis:
        e1 = np.array([ct*np.cos(ph), ct*np.sin(ph), -st]); e2 = np.array([-np.sin(ph), np.cos(ph), 0])
        ang += wt*2*np.pi/8*((e1@dip)**2 + (e2@dip)**2)
local = 1 + (eta**2-1)/(4*np.pi)*2*np.pi*np.sum(wu*u*u)
k = eta*wr/c
A_sum = 2*np.pi*(k*k*eta/c)/(2*np.pi)**3*(2*np.pi*wr/eta**2)*local**2*ang
assert abs(A_sum/A - 1) < 1e-12

# crossover
W0 = 2*np.pi*V**2/w; R = W0/A
for T in temps:
    n = n_T[T]; pe, pl = p_root(R, S, n), p_closed(R, S, n)
    sl = np.log((pe-.5)/(S*(n+1)))
    assert abs((pe-pl)/((1/(24*(pe-.5)) + first_corr(pe, S, n))/sl) - 1) < 0.05
    assert W0*data[T][1][int(pe)] > A > W0*data[T][1][int(pe)+1]
    assert abs((p_root(R*1.01, S, n) - p_root(R/1.01, S, n))/(2*np.log(1.01))*sl - 1) < 0.01
A_gap = lambda p: A*(p*w/wr)**3
p_it = 5.0
for _ in range(60):
    p_it = p_closed(W0/A_gap(p_it), S, 0.0)
p_gap = brentq(lambda p: np.log(W0*rel_rate(p, S, 0.0)/A_gap(p)), 1.5, 12)
assert abs(p_it - p_gap) < 5e-3 and W0*rate0[int(p_gap)] > A_gap(int(p_gap))
assert W0*rate0[int(p_gap)+1] < A_gap(int(p_gap)+1)

print(f"w = {w} Eh = {w*cm_per_Eh:.1f} cm^-1; S = {S}; V = {V} Eh")
print(f"wr = {wr} Eh; eta = {eta}; J = {J}; c = {c:.4f} au")
print(f"Omega = {Omega} bohr^2; U^2 = {U2}; S_ED = {S_ED:.3e} bohr^2")
print(f"kB = {kB:.5e} Eh/K; time unit = {t_au:.5e} s")
print(f"local field = {local:.4f}; eta*local^2 = {eta*local**2:.4f}")
print(f"A = {A:.4e} au = {A/t_au:.4e} 1/s; 1/A = {t_au/A*1e3:.4f} ms")
print(f"W0 = {W0:.4e} au = {W0/t_au:.4e} 1/s; W0/A = {R:.4e}")
for p in range(3, 9):
    print(f"p={p}: W(0,300,600 K) = " + ", ".join(f"{W0*data[T][1][p]:.4e}" for T in temps)
          + f" au; W(0)/A = {W0*rate0[p]/A:.4g}")
print(f"W(p=5,0 K) = {W0*rate0[5]/t_au:.4e} 1/s; W(p=6,0 K) = {W0*rate0[6]/t_au:.4e} 1/s")
print(f"p=5, 0 K: slope ln(y/x) = {slope0:.4f}; half ln(W4/W6) = {0.5*np.log(rate0[4]/rate0[6]):.4f}")
print(f"alpha = {slope0/w:.1f} 1/Eh = {slope0/w/cm_per_Eh:.4e} cm")
print(f"tangent prefactor B = {W0*rate0[5]*np.exp(slope0*5):.4e} au")
print(f"W/W_tangent: p=3 {np.exp(off_tangent[3]):.4f}; p=8 {np.exp(off_tangent[8]):.4f}")
print(f"slope ln(y/x) at 0 K: p=3 {np.log(2.5/S):.4f}; p=8 {np.log(7.5/S):.4f}")
for T in (300, 600):
    n = n_T[T]
    print(f"T={T} K: w/kT = {w/(kB*T):.4f}; n = {n:.5f}; (n+1)^5 = {(n+1)**5:.4f}")
    print(f"  exp(-2Sn) = {np.exp(-2*S*n):.5f}; first correction = {first_corr(5, S, n):.3e}"
          f"; exact W(T)/W(0) = {data[T][1][5]/rate0[5]:.4f}")
print(f"S=2, n=1, p=5: [W(T)/W(0)]/(n+1)^5 = {strong_ratio:.4f}")
print(f"window weight/L_4: sigma=0.04w {narrow:.7f}; sigma=0.15w {broad:.4f}")
print(f"high-mode share: gap 10 quanta {share(10):.4f}; 11 {share(11):.4f}; saddle 10.5 {saddle_share:.4f}")
for T in temps:
    n = n_T[T]; x = S*(n+1); la = Lam(R, S, n); pe = p_root(R, S, n)
    print(f"T={T} K: x = {x:.5f}; Lam = {la:.4f}; Lam/(e x) = {la/(np.e*x):.3f}"
          f"; LambertW = {lambertw(la/(np.e*x)).real:.4f}")
    print(f"  p* closed = {p_closed(R, S, n):.4f}; root = {pe:.4f}"
          f"; gap = {pe*w:.5f} Eh = {pe*w*cm_per_Eh:.0f} cm^-1")
    print(f"  slope = {np.log((pe-.5)/x):.4f}; shift per decade = {np.log(10)/np.log((pe-.5)/x):.4f}")
    print(f"  yield A/(A+W): p=5 {A/(A+W0*data[T][1][5]):.4f}; p=6 {A/(A+W0*data[T][1][6]):.4f}")
for s in (0.02, 0.05, 0.1):
    print(f"0 K, S={s}: p* for W0/A times 0.01, 1, 100 = "
          + ", ".join(f"{p_root(R*f, s, 0.0):.2f}" for f in (0.01, 1, 100)))
print(f"A ~ p^3 variant, 0 K: p* iterated = {p_it:.4f}; root = {p_gap:.4f}")
print(f"  A at that p* = {A_gap(p_gap):.4e} au = {A_gap(p_gap)/t_au:.2f} 1/s")
print("every check passed")
```

Output:

```
w = 0.0025 Eh = 548.7 cm^-1; S = 0.05; V = 2e-05 Eh
wr = 0.08 Eh; eta = 1.6; J = 4.5; c = 137.0360 au
Omega = [0.002 0.001 0.001] bohr^2; U^2 = [0.2 0.3 0.3]; S_ED = 1.000e-03 bohr^2
kB = 3.16681e-06 Eh/K; time unit = 2.41888e-17 s
local field = 1.5200; eta*local^2 = 3.6966
A = 9.8065e-14 au = 4.0541e+03 1/s; 1/A = 0.2467 ms
W0 = 1.0053e-06 au = 4.1561e+10 1/s; W0/A = 1.0252e+07
p=3: W(0,300,600 K) = 1.1954e-09, 1.4842e-09, 2.9428e-09 au; W(0)/A = 1.219e+04
p=4: W(0,300,600 K) = 1.9923e-11, 2.6654e-11, 6.7019e-11 au; W(0)/A = 203.2
p=5: W(0,300,600 K) = 2.4903e-13, 3.5901e-13, 1.1448e-12 au; W(0)/A = 2.539
p=6: W(0,300,600 K) = 2.4903e-15, 3.8685e-15, 1.5644e-14 au; W(0)/A = 0.02539
p=7: W(0,300,600 K) = 2.0753e-17, 3.4737e-17, 1.7816e-16 au; W(0)/A = 0.0002116
p=8: W(0,300,600 K) = 1.4823e-19, 2.6737e-19, 1.7391e-18 au; W(0)/A = 1.512e-06
W(p=5,0 K) = 1.0295e+04 1/s; W(p=6,0 K) = 1.0295e+02 1/s
p=5, 0 K: slope ln(y/x) = 4.4998; half ln(W4/W6) = 4.4936
alpha = 1799.9 1/Eh = 8.2011e-03 cm
tangent prefactor B = 1.4705e-03 au
W/W_tangent: p=3 0.5926; p=8 0.4339
slope ln(y/x) at 0 K: p=3 3.9120; p=8 5.0106
T=300 K: w/kT = 2.6315; n = 0.07756; (n+1)^5 = 1.4528
  exp(-2Sn) = 0.99227; first correction = 4.875e-05; exact W(T)/W(0) = 1.4416
T=600 K: w/kT = 1.3157; n = 0.36664; (n+1)^5 = 4.7673
  exp(-2Sn) = 0.96400; first correction = 2.923e-04; exact W(T)/W(0) = 4.5970
S=2, n=1, p=5: [W(T)/W(0)]/(n+1)^5 = 0.0911
window weight/L_4: sigma=0.04w 1.0000000; sigma=0.15w 3.0768
high-mode share: gap 10 quanta 0.9771; 11 0.9017; saddle 10.5 0.9524
T=0 K: x = 0.05000; Lam = 16.6719; Lam/(e x) = 122.665; LambertW = 3.5442
  p* closed = 5.2040; root = 5.2060; gap = 0.01301 Eh = 2856 cm^-1
  slope = 4.5446; shift per decade = 0.5067
  yield A/(A+W): p=5 0.2825; p=6 0.9752
T=300 K: x = 0.05388; Lam = 16.7015; Lam/(e x) = 114.038; LambertW = 3.4874
  p* closed = 5.2891; root = 5.2911; gap = 0.01323 Eh = 2903 cm^-1
  slope = 4.4878; shift per decade = 0.5131
  yield A/(A+W): p=5 0.2145; p=6 0.9620
T=600 K: x = 0.06833; Lam = 16.7914; Lam/(e x) = 90.400; LambertW = 3.3079
  p* closed = 5.5761; root = 5.5781; gap = 0.01395 Eh = 3061 cm^-1
  slope = 4.3083; shift per decade = 0.5345
  yield A/(A+W): p=5 0.0789; p=6 0.8624
0 K, S=0.02: p* for W0/A times 0.01, 1, 100 = 3.61, 4.50, 5.35
0 K, S=0.05: p* for W0/A times 0.01, 1, 100 = 4.17, 5.21, 6.20
0 K, S=0.1: p* for W0/A times 0.01, 1, 100 = 4.75, 5.94, 7.06
A ~ p^3 variant, 0 K: p* iterated = 6.2573; root = 6.2586
  A at that p* = 7.3367e-16 au = 30.33 1/s
every check passed
```
